# Shear Strain and the Merging of Silicon's Delta Minima at X: a program that tests the result

```python
"""
Result under test: in the two-band model of the silicon conduction band at X,
  H = hbar^2 k^2/(2 ml) + (hbar^2 k0 k/ml) sigma_z + D*strain*sigma_x,
the minima lie at k = +-k0*sqrt(1-eta^2) and drop by gap*eta^2/4 for |eta|<1,
merge at X for |eta|=1, and then drop by gap*(2|eta|-1)/4 in total.
Symbols: k = wave number along z from X; k0 = unstrained minimum; ml = its
longitudinal mass; D = shear deformation potential; strain = tensor eps_xy;
gap = 2*hbar^2*k0^2/ml; eta = 2*D*strain/gap.
An independent plane-wave pseudopotential calculation tests the coupling, the
merging, and the position and lowering before it, but not the mass or barrier.
Energies in eV, lengths in nm, unless a label says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

HBAR2_OVER_M = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2
RYDBERG = const.value("Rydberg constant times hc in eV")
KB = const.k / const.e

# ---------- two-band model: rough typical silicon parameters ----------
lattice = 0.543
k_unit = 2 * np.pi / lattice
k0 = 0.15 * k_unit
ml = 0.92
D = 14.0
temperature = 300.0
E0 = HBAR2_OVER_M * k0**2 / ml
gap = 2 * E0
critical = gap / (2 * D)


def lower_band(k, strain):
    """Lowest eigenvalue of the 2x2 Hamiltonian, found numerically."""
    diagonal = HBAR2_OVER_M * k**2 / (2 * ml)
    slope = HBAR2_OVER_M * k0 * k / ml
    matrix = np.array([[diagonal + slope, D * strain],
                       [D * strain, diagonal - slope]])
    return np.linalg.eigvalsh(matrix)[0]


def formula(strain):
    """Derived position, energy lowering, mass ratio and barrier at X."""
    eta = abs(2 * D * strain / gap)
    if eta < 1:
        return (k0 * np.sqrt(1 - eta**2), gap * eta**2 / 4,
                ml / (1 - eta**2), E0 * (1 - eta)**2 / 2)
    return 0.0, gap * (2 * eta - 1) / 4, ml / (1 - 1 / eta), 0.0


energy_unstrained = minimize_scalar(
    lambda k: lower_band(k, 0.0), bounds=(0.3 * k0, 2 * k0),
    method="bounded", options={"xatol": 1e-9}).fun
for eta_test in (-0.6, 0.2, 0.5, 0.9, 1.3, 2.0):
    s = eta_test * critical
    found = minimize_scalar(lambda k: lower_band(k, s), bounds=(0, 2 * k0),
                            method="bounded", options={"xatol": 1e-9})
    position, lowering, mass, barrier = formula(s)
    assert abs(found.x - position) < 1e-4 * k0
    assert abs(energy_unstrained - found.fun - lowering) < 1e-9
    step = 1e-3 * k0
    curvature = (lower_band(position + step, s) + lower_band(position - step, s)
                 - 2 * lower_band(position, s)) / step**2
    assert abs(HBAR2_OVER_M / curvature / mass - 1) < 1e-3
    assert abs(lower_band(0.0, s) - found.fun - barrier) < 1e-9
# at merging the dispersion is quartic: E/E0 = -1 + q^4/8
q_small = 0.1
quartic = (lower_band(q_small * k0, critical) - lower_band(0, critical)) / E0
assert abs(quartic / (q_small**4 / 8) - 1) < 0.01

# ---------- independent plane-wave pseudopotential calculation ----------
# Wave vectors in units 2*pi/lattice. Form factors in Ry at |G|^2 = 3, 8, 11,
# joined by a parabola in |G|^2 to follow the strained lattice.
shells = np.array([3.0, 8.0, 11.0])
form_factors = np.array([-0.21, 0.04, 0.08])
parabola = np.polyfit(shells, form_factors, 2)
internal = 0.53          # internal displacement parameter, rough
kinetic_unit = HBAR2_OVER_M * k_unit**2 / 2
X_POINT = np.array([0.0, 0.0, 1.0])
numbers = range(-6, 7)
G = np.array([(i, j, l) for i in numbers for j in numbers for l in numbers
              if i % 2 == j % 2 == l % 2
              and i * i + j * j + (l + 1)**2 <= 20])
differences = G[:, None, :] - G[None, :, :]
active = np.isin((differences**2).sum(axis=2), [3, 4, 8, 11])


class Crystal:
    """Strained silicon; k is given in coordinates that follow the lattice."""

    def __init__(self, strain):
        self.deform = np.eye(3) + strain
        self.inverse = np.linalg.inv(self.deform)
        strained = differences @ self.inverse
        shift = -internal / 2 * np.array([strain[1, 2], strain[0, 2],
                                          strain[0, 1]])
        phase = np.pi * (differences.sum(axis=2) / 4 + strained @ shift)
        potential = np.polyval(parabola, (strained**2).sum(axis=2))
        self.potential = np.where(active, RYDBERG * potential * np.cos(phase), 0)

    def pair(self, k):
        """The two lowest conduction energies."""
        p = (G + k) @ self.inverse
        matrix = self.potential + np.diag(kinetic_unit * (p**2).sum(axis=1))
        return np.linalg.eigvalsh(matrix)[4:6]

    def splitting(self):
        return np.ptp(self.pair(X_POINT))

    def minimum(self):
        """Distance of the minimum from X, and its energy."""
        result = minimize_scalar(
            lambda q: self.pair(np.array([0, 0, 1 - q]))[0],
            bounds=(0, 0.35), method="bounded", options={"xatol": 1e-6})
        return result.x, result.fun

    def transverse_mass(self, direction):
        q = self.minimum()[0]
        centre = np.array([0, 0, 1 - q])
        h = 0.02    # coarse step: the third digit of the masses depends on it
        offset = self.deform @ (h * np.array(direction) / np.sqrt(2))
        second = (self.pair(centre + offset)[0] + self.pair(centre - offset)[0]
                  - 2 * self.pair(centre)[0]) / h**2
        return 2 * kinetic_unit / second


def shear(i, j, value):
    tensor = np.zeros((3, 3))
    tensor[i, j] = tensor[j, i] = value
    return tensor


relaxed = Crystal(np.zeros((3, 3)))
split_none = relaxed.splitting()
split_yz = Crystal(shear(1, 2, 0.01)).splitting()
split_diag = Crystal(np.diag([0.01, -0.004, 0.003])).splitting()
split_xy = Crystal(shear(0, 1, 0.01)).splitting()
assert max(split_none, split_yz, split_diag) < 1e-8
assert split_xy > 0.05
split_1 = Crystal(shear(0, 1, 0.001)).splitting()
split_2 = Crystal(shear(0, 1, 0.002)).splitting()
assert abs(split_2 / split_1 - 2) < 0.02
D_pw = split_1 / 2 / 0.001

q0_pw, energy0_pw = relaxed.minimum()
gap_pw = np.ptp(relaxed.pair(np.array([0, 0, 1 - q0_pw])))
critical_predicted = gap_pw / (2 * D_pw)


def curvature_sign(strain):
    crystal = Crystal(shear(0, 1, strain))
    return crystal.pair(np.array([0, 0, 0.98]))[0] - crystal.pair(X_POINT)[0]


critical_pw = brentq(curvature_sign, 0.001, 0.05, xtol=1e-6)


def lowering_pw(strain):
    """Position, and lowering relative to the mean of the doublet at X."""
    crystal = Crystal(shear(0, 1, strain))
    q, energy = crystal.minimum()
    reference = crystal.pair(X_POINT).mean() - relaxed.pair(X_POINT).mean()
    return q, energy0_pw - energy + reference


q_half, drop_half = lowering_pw(0.5 * critical_predicted)
q_quarter, drop_quarter = lowering_pw(0.25 * critical_predicted)
q_beyond = Crystal(shear(0, 1, 1.3 * critical_pw)).minimum()[0]
drop_half_model = (D_pw * 0.5 * critical_predicted)**2 / gap_pw
# The wide tolerances on magnitudes allow for remote bands and higher powers
# of k, which the two-band model leaves out; the scaling test is tighter.
assert q0_pw > q_quarter > q_half > 0.02
assert q_beyond < 0.005
assert abs(drop_half / drop_quarter - 4) < 0.4
assert abs(drop_half / drop_half_model - 1) < 0.3
assert abs(q_half / q0_pw - np.sqrt(0.75)) < 0.1
assert abs(critical_pw / critical_predicted - 1) < 0.3

# ---------- worked example and size of neglected effects ----------
example = 0.005
eta = 2 * D * example / gap
position, lowering, mass, barrier = formula(example)
thermal = KB * temperature
C11, C12, C44 = 166.0, 64.0, 80.0      # GPa, rough
Xi_u = 9.0                              # eV, rough
stress = 4 * C44 * example
stiffness = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
normal = np.linalg.solve(stiffness, [stress / 2, stress / 2, 0.0])
valley_shift = Xi_u * (normal[2] - normal[0])


def partition(strain):
    return quad(lambda q: np.exp(-(lower_band(q * k0, strain)
                                   - energy_unstrained) / thermal),
                0, 4, points=[1.0], limit=200)[0]


free_energy_drop = thermal * np.log(partition(example) / partition(0.0))
strained = Crystal(shear(0, 1, example))
remote_shift = strained.pair(X_POINT).mean() - relaxed.pair(X_POINT).mean()

print("TWO-BAND MODEL, ROUGH SILICON PARAMETERS")
print(f"lattice constant = {lattice:.3f} nm; ml = {ml:.2f} m; D = {D:.1f} eV")
print(f"k0 = {k0 / k_unit:.2f} (2 pi/a) = {k0:.4f} nm^-1")
print(f"E0 = {E0:.4f} eV; gap at k0 = {gap:.4f} eV")
print(f"unstrained barrier at X = {E0 / 2 * 1e3:.1f} meV")
print(f"merging strain eps_xy = {critical * 100:.3f} %")
print(f"[110] stress at merging, linear elasticity, effect of diagonal strain left out = {4*C44*critical:.2f} GPa")
print(f"merging strain for D 20% larger = {critical / 1.2 * 100:.2f} %")
print(f"merging strain for D 20% smaller = {critical / 0.8 * 100:.2f} %")
print("strain %, eta, k_min nm^-1, lowering meV, mass/m, barrier meV")
for s in (0.005, 0.010, 0.015, 0.025):
    a, b, c, d = formula(s)
    print(f"  {s*100:.1f}  {2*D*s/gap:.4f}  {a:.4f}  {b*1e3:.2f}"
          f"  {c:.3f}  {d*1e3:.2f}")
print("MAIN CASE")
print(f"eps_xy = {example * 100:.2f} %; coupling D*eps = {D*example*1e3:.1f} meV")
print(f"eta = {eta:.4f}; k_min/k0 = {position / k0:.4f}")
print(f"shift towards X = {k0 - position:.4f} nm^-1")
print(f"lowering = {lowering*1e3:.2f} meV = {lowering*const.e*1e7:.3e} erg")
print("NEGLECTED EFFECTS IN THE MAIN CASE")
print(f"rough C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"rough Xi_u = {Xi_u:.1f} eV; [110] tensile stress = {stress:.2f} GPa")
print(f"diagonal strain xx = {normal[0]*100:.3f} %, zz = {normal[2]*100:.3f} %")
print(f"z valley minus x valley, diagonal strain = {valley_shift*1e3:.1f} meV")
print(f"temperature = {temperature:.0f} K; kT = {thermal * 1e3:.2f} meV")
print(f"barrier/kT = {barrier / thermal:.2f}")
print(f"free-energy lowering of z valleys, k along z only = {free_energy_drop*1e3:.2f} meV")
print(f"remote-band shift of X doublet = {remote_shift * 1e3:.2f} meV")
print(f"transverse mass, no strain = {relaxed.transverse_mass((1,1,0)):.4f} m")
print(f"mass along [110], strained = {strained.transverse_mass((1,1,0)):.4f} m")
print(f"mass along [1-10], strained = {strained.transverse_mass((1,-1,0)):.4f} m")
print("PLANE-WAVE PSEUDOPOTENTIAL CHECK")
print(f"plane waves = {len(G)}; form factors = {form_factors.tolist()} Ry")
print(f"internal displacement parameter = {internal:.2f}")
print(f"X splitting, no strain = {split_none:.1e} eV")
print(f"X splitting, eps_yz 1% = {split_yz:.1e} eV")
print(f"X splitting, diagonal strain = {split_diag:.1e} eV")
print(f"X splitting, eps_xy 1% = {split_xy * 1e3:.1f} meV")
print(f"k0 = {q0_pw:.4f} (2 pi/a); gap at k0 = {gap_pw:.4f} eV")
print(f"D from X splitting = {D_pw:.2f} eV")
print(f"merging strain: two-band prediction = {critical_predicted*100:.3f} %")
print(f"merging strain: plane waves = {critical_pw * 100:.3f} %")
print(f"k_min/k0 at half predicted merging strain = {q_half / q0_pw:.4f}")
print(f"two-band value of that ratio = {np.sqrt(0.75):.4f}")
print(f"lowering there: plane waves = {drop_half * 1e3:.2f} meV")
print(f"lowering there: two-band = {drop_half_model * 1e3:.2f} meV")
print(f"lowering ratio on doubling strain = {drop_half / drop_quarter:.3f}")
print("all tests passed")
```

Output:

```
TWO-BAND MODEL, ROUGH SILICON PARAMETERS
lattice constant = 0.543 nm; ml = 0.92 m; D = 14.0 eV
k0 = 0.15 (2 pi/a) = 1.7357 nm^-1
E0 = 0.2495 eV; gap at k0 = 0.4990 eV
unstrained barrier at X = 124.8 meV
merging strain eps_xy = 1.782 %
[110] stress at merging, linear elasticity, effect of diagonal strain left out = 5.70 GPa
merging strain for D 20% larger = 1.49 %
merging strain for D 20% smaller = 2.23 %
strain %, eta, k_min nm^-1, lowering meV, mass/m, barrier meV
  0.5  0.2805  1.6660  9.82  0.999  64.58
  1.0  0.5611  1.4367  39.28  1.343  24.04
  1.5  0.8416  0.9374  88.37  3.154  3.13
  2.5  1.4027  0.0000  225.24  3.205  0.00
MAIN CASE
eps_xy = 0.50 %; coupling D*eps = 70.0 meV
eta = 0.2805; k_min/k0 = 0.9598
shift towards X = 0.0697 nm^-1
lowering = 9.82 meV = 1.573e-14 erg
NEGLECTED EFFECTS IN THE MAIN CASE
rough C11, C12, C44 = 166, 64, 80 GPa
rough Xi_u = 9.0 eV; [110] tensile stress = 1.60 GPa
diagonal strain xx = 0.443 %, zz = -0.341 %
z valley minus x valley, diagonal strain = -70.6 meV
temperature = 300 K; kT = 25.85 meV
barrier/kT = 2.50
free-energy lowering of z valleys, k along z only = 11.47 meV
remote-band shift of X doublet = 0.47 meV
transverse mass, no strain = 0.1872 m
mass along [110], strained = 0.1527 m
mass along [1-10], strained = 0.2474 m
PLANE-WAVE PSEUDOPOTENTIAL CHECK
plane waves = 92; form factors = [-0.21, 0.04, 0.08] Ry
internal displacement parameter = 0.53
X splitting, no strain = 1.4e-13 eV
X splitting, eps_yz 1% = 2.5e-14 eV
X splitting, diagonal strain = 2.3e-14 eV
X splitting, eps_xy 1% = 335.7 meV
k0 = 0.1458 (2 pi/a); gap at k0 = 0.5231 eV
D from X splitting = 16.79 eV
merging strain: two-band prediction = 1.558 %
merging strain: plane waves = 1.416 %
k_min/k0 at half predicted merging strain = 0.8444
two-band value of that ratio = 0.8660
lowering there: plane waves = 31.74 meV
lowering there: two-band = 32.69 meV
lowering ratio on doubling strain = 4.061
all tests passed
```
